**Middle-state fraction of a two-electron defect: bound and negative-U suppression**

For charge states with 0, 1 and 2 electrons, degeneracies 1, 2, 1 and correlation energy $U$, the largest singly occupied fraction over all Fermi levels $\mu$ is $1/(1+e^{-U/2kT})$, reached at $\mu=\varepsilon+U/2$, where $\varepsilon$ is the one-electron level. The program builds the populations from Fock-space operators and asserts that a numerical search over $\mu$ reproduces this maximum and its position for negative, zero and positive $U$. It also asserts the peak width, the threshold $U=-2kT\ln2$ for a leading middle state, the activation energy and the fraction at fixed filling. Diagonalization of an electron number coupled to a vibrational mode confirms $U=U_0-2R$, with repulsion $U_0$ and relaxation energy $R$, and further assertions cover general degeneracies and unequal mode frequencies. For rough 4H-SiC carbon-vacancy-like values with $U=-0.2$ eV, the output gives a maximum of 0.0205 at 300 K and 0.126 at 600 K. Solving charge neutrality shows that a layer with equal donor and defect densities nearly reaches the bound at 300 K but falls about 6% below it at 600 K. The output also sizes neglected effects and shows that the assumed emission process takes one hour at 233 K.

## Check in Python

```python
"""Maximum middle-state fraction of a two-electron defect.

Result under test: for n = 0, 1, 2 bound electrons with energies 0, eps,
2*eps + U and degeneracies 1, 2, 1, the largest fraction with n = 1 over all
Fermi levels mu is 1/(1 + exp(-U/(2 kT))), reached at mu = eps + U/2.
Symbols: eps one-electron level, U correlation energy including lattice
relaxation, mu Fermi level, kT thermal energy. Energies are in eV and are
measured from the conduction-band edge; densities are in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import logsumexp

K_B = const.k / const.e

# Fock space of one orbital with two spins, built from fermion operators
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
c_up = np.kron(lower, np.eye(2))
c_down = np.kron(parity, lower)
n_up = c_up.T @ c_up
n_down = c_down.T @ c_down
n_total = n_up + n_down
assert np.allclose(c_up @ c_down + c_down @ c_up, 0)


def fractions(mu, eps, U, kT):
    """Thermal probabilities of 0, 1, 2 electrons from the Fock space."""
    H = (eps - mu) * n_total + U * n_up @ n_down
    energy, states = np.linalg.eigh(H)
    weight = np.exp(-(energy - energy.min()) / kT)
    rho = (states * weight) @ states.T / weight.sum()
    count = np.diag(n_total)
    return np.array([np.diag(rho)[np.isclose(count, n)].sum()
                     for n in range(3)])


def search_maximum(middle, centre):
    """Numerical maximum of a middle-state fraction over mu."""
    res = minimize_scalar(lambda m: -np.log(middle(m)),
                          bounds=(centre - 0.31, centre + 0.27),
                          method="bounded", options={"xatol": 1e-11})
    return res.x, np.exp(-res.fun)


def bound(U, kT, g=(1, 2, 1)):
    ratio = 2 * np.sqrt(g[0] * g[2]) / g[1]
    return 1 / (1 + ratio * np.exp(-U / (2 * kT)))


def width(U, kT):
    return 2 * kT * np.arccosh(2 + np.exp(U / (2 * kT)))


def at_filling(d, U, kT):
    """Middle fraction when the mean electron number is 1 - d."""
    a2 = np.exp(-U / kT)
    return (1 - d**2) / (1 + np.sqrt(1 - (1 - a2) * (1 - d**2)))


# Maximum, position, mass action, profile and width
for T in (300.0, 600.0):
    kT = K_B * T
    for U in (-0.2, -0.05, 0.0, 0.2):
        eps = -0.6 - U / 2
        mu_top, top = search_maximum(
            lambda m: fractions(m, eps, U, kT)[1], -0.6)
        assert abs(top / bound(U, kT) - 1) < 1e-9
        assert abs(mu_top - (eps + U / 2)) < 1e-6
        f = fractions(mu_top, eps, U, kT)
        assert abs(f[1] + 2 * f[2] - 1) < 1e-4
        for mu in (-0.75, -0.62, -0.5):
            f = fractions(mu, eps, U, kT)
            action = f[1]**2 / (f[0] * f[2])
            assert abs(action / (4 * np.exp(U / kT)) - 1) < 1e-8
            profile = 1 / (1 + np.exp(-U / (2 * kT))
                           * np.cosh((mu - eps - U / 2) / kT))
            assert abs(f[1] / profile - 1) < 1e-9
            filling = f[1] + 2 * f[2]
            assert abs(at_filling(1 - filling, U, kT) / f[1] - 1) < 1e-6

        def half(m):
            return fractions(m, eps, U, kT)[1] - top / 2
        left = brentq(half, -1.2, mu_top)
        right = brentq(half, mu_top, 0.0)
        assert abs(right - left - width(U, kT)) < 1e-8

# Can the middle state be the most populated one?
kT = K_B * 300
threshold = -2 * kT * np.log(2)
for shift, expected in ((0.001, True), (-0.001, False)):
    U = threshold + shift
    found = False
    for mu in np.linspace(-0.7, -0.5, 2001):
        f = fractions(mu, -0.6 - U / 2, U, kT)
        found = found or f[1] > max(f[0], f[2])
    assert found == expected

# Logarithmic slope of the maximum against 1/kT for negative U
U = -0.2
beta = 1 / kT
step = 0.01


def log_peak(b):
    return np.log(search_maximum(
        lambda m: fractions(m, -0.5, U, 1 / b)[1], -0.6)[1])


slope = (log_peak(beta + step) - log_peak(beta - step)) / (2 * step)
activation = abs(U) / 2 * (1 - bound(U, kT))
assert abs(-slope - activation) < 1e-6


def level_maximum(log_weight, kT, centre):
    """Numerical maximum from given log weights of the three states."""
    def middle(mu):
        w = log_weight + np.arange(3) * mu / kT
        return np.exp(w[1] - logsumexp(w))
    return search_maximum(middle, centre)[1]


# Lattice relaxation: diagonalize a mode coupled linearly to electron number
quantum, relaxation, repulsion = 0.05, 0.175, 0.15
size = 140
ladder = np.diag(np.sqrt(np.arange(1, size)), 1)
coupling = np.sqrt(relaxation * quantum)
bare = -0.5 + relaxation
mode_levels = []
for n in range(3):
    H = quantum * ladder.T @ ladder - n * coupling * (ladder + ladder.T)
    H += (n * bare + (repulsion if n == 2 else 0)) * np.eye(size)
    mode_levels.append(np.linalg.eigvalsh(H))
U_relaxed = mode_levels[0][0] + mode_levels[2][0] - 2 * mode_levels[1][0]
assert abs(U_relaxed - (repulsion - 2 * relaxation)) < 1e-8
kT6 = K_B * 600
logs = np.array([np.log(g) + logsumexp(-lev / kT6)
                 for g, lev in zip((1, 2, 1), mode_levels)])
assert abs(level_maximum(logs, kT6, -0.6) / bound(U_relaxed, kT6) - 1) < 1e-6

# General degeneracies, and unequal mode frequencies through free energies
for g in ((1, 6, 1), (3, 2, 3), (1, 6, 3)):
    states = [np.full(g[0], 0.0), np.full(g[1], -0.5), np.full(g[2], -1.2)]
    logs = np.array([logsumexp(-s / kT) for s in states])
    assert abs(level_maximum(logs, kT, -0.6) / bound(-0.2, kT, g) - 1) < 1e-8
quanta = np.array([0.05, 0.03, 0.04])
steps = np.arange(3000)
logs = np.array([np.log(g) - e / kT + logsumexp(-steps * q / kT)
                 for g, e, q in zip((1, 2, 1), (0, -0.5, -1.2), quanta)])
free = np.array([0, -0.5, -1.2]) + kT * np.log(1 - np.exp(-quanta / kT))
U_free = free[0] + free[2] - 2 * free[1]
assert abs(level_maximum(logs, kT, -0.6) / bound(U_free, kT) - 1) < 1e-8

# Worked example: rough values for a carbon-vacancy-like acceptor in 4H-SiC
U, pair_level = -0.2, -0.6
eps = pair_level - U / 2
second_level = eps + U
donor_level = -0.10
masses = np.array([0.33, 0.58, 0.31])
valleys = 3
mass = masses.prod()**(1 / 3)
cross_section = 1e-15
permittivity = 9.7
plus_level = -1.5


def band_density(T):
    q = 2 * np.pi * mass * const.m_e * const.k * T / const.h**2
    return 2 * valleys * q**1.5 * 1e-6


def neutrality(donors, defects, T):
    """Fermi level, free electrons, defect fractions, neutral donors."""
    kT = K_B * T

    def parts(mu):
        n = band_density(T) * np.exp(mu / kT)
        f = fractions(mu, eps, U, kT)
        neutral = 1 / (1 + 0.5 * np.exp((donor_level - mu) / kT))
        return n, f, neutral

    def charge(mu):
        n, f, neutral = parts(mu)
        return (n + defects * (f[1] + 2 * f[2])) / donors - (1 - neutral)
    mu = brentq(charge, -1.5, -0.01, xtol=1e-14)
    return (mu,) + parts(mu)


def emission_time(T):
    """Mean time for the doubly occupied defect to lose one electron."""
    speed = 100 * np.sqrt(3 * const.k * T / (mass * const.m_e))
    capture = cross_section * speed
    return 1 / (2 * capture * band_density(T)
                * np.exp(second_level / (K_B * T)))


# Detailed balance: emission from n=2 equals capture into n=1
for mu in (-0.7, -0.55):
    f = fractions(mu, eps, U, kT)
    speed = 100 * np.sqrt(3 * const.k * 300 / (mass * const.m_e))
    gain = cross_section * speed * band_density(300) * np.exp(mu / kT) * f[1]
    assert abs(f[2] / emission_time(300) / gain - 1) < 1e-8

layer = 1e15
comp300 = neutrality(layer, layer, 300)
comp600 = neutrality(layer, layer, 600)
half300 = neutrality(0.5 * layer, layer, 300)
few_defects = 1e13
device = neutrality(layer, few_defects, 300)
assert abs(comp300[2][1] / bound(U, kT) - 1) < 1e-5
assert comp600[2][1] < 0.99 * bound(U, kT6)
assert abs(half300[2][1] / at_filling(0.5, U, kT) - 1) < 1e-4
freeze_T = brentq(lambda T: np.log(emission_time(T) / 3600), 120, 400)

print(f"U = {U:.2f} eV, pair level mu* = {pair_level:.2f} eV from Ec")
print(f"levels: 0/1 at {eps:.2f} eV, 1/2 at {second_level:.2f} eV from Ec")
for T in (200, 300, 600):
    t = K_B * T
    print(f"T = {T} K: kT = {t:.5f} eV, |U|/2kT = {-U/(2*t):.3f}")
    print(f"  max middle fraction = {bound(U, t):.5f}, "
          f"exp(-|U|/2kT) = {np.exp(U/(2*t)):.5f}")
    print(f"  same with U = +0.20 eV: {bound(-U, t):.5f}")
print(f"max fraction at U = 0: {bound(0, kT):.3f}")
print(f"peak width at half maximum, 300 K: {width(U, kT):.4f} eV; "
      f"U = +0.20 eV: {width(-U, kT):.4f} eV")
print(f"strongly negative-U width / kT: {2*np.arccosh(2):.3f}")
print(f"threshold U for leading middle state, 300 K: {threshold:.4f} eV")
print(f"activation energy of maximum, 300 K: {activation:.4f} eV")
print(f"mode model: quantum {quantum:.3f} eV, R = {relaxation:.3f} eV, "
      f"U0 = {repulsion:.3f} eV, U = {U_relaxed:.3f} eV")
print(f"4H-SiC masses {masses} m_e, valleys {valleys}, "
      f"mean mass {mass:.3f} m_e")
print(f"Nc: 300 K {band_density(300):.3e}, "
      f"600 K {band_density(600):.3e} cm^-3")
print(f"compensated layer: donors = defects = {layer:.1e} cm^-3")
for T, r in ((300, comp300), (600, comp600)):
    print(f"  {T} K: mu = {r[0]:.4f} eV, n = {r[1]:.3e} cm^-3")
    print(f"    f0, f1, f2 = {r[2][0]:.5f}, {r[2][1]:.5f}, {r[2][2]:.5f}; "
          f"mean number {r[2][1]+2*r[2][2]:.4f}")
print(f"donors = half the defects, 300 K: f1 = {half300[2][1]:.5f}")
print(f"ordinary layer: donors {layer:.1e}, defects {few_defects:.1e} cm^-3")
print(f"  300 K: mu = {device[0]:.4f} eV, f1 = {device[2][1]:.2e}, "
      f"f2 = {device[2][2]:.6f}")
print(f"  donor level {donor_level:.2f} eV, neutral donors {device[3]:.2e}")
print("Neglected effects (300 K unless stated):")
print(f"  U = -0.15 eV: {bound(-0.15, kT):.5f}; "
      f"U = -0.25 eV: {bound(-0.25, kT):.5f}")
print(f"  degeneracies 1,6,1: {bound(U, kT, (1, 6, 1)):.5f}; "
      f"3,2,3: {bound(U, kT, (3, 2, 3)):.5f}")
print(f"  entropy S0+S2-2S1 = +1 k: {bound(U-kT, kT):.5f}; "
      f"-1 k: {bound(U+kT, kT):.5f}")
distance = (layer * 1e6)**(-1 / 3)
coulomb = 2 * const.e / (4 * np.pi * const.epsilon_0 * permittivity * distance)
print(f"  Coulomb energy of charges 2e and e at {distance*1e9:.0f} nm, "
      f"permittivity {permittivity}: {coulomb*1e3:.2f} meV")
plus = 2 * np.exp((plus_level - pair_level) / kT6)
f600 = fractions(pair_level, eps, U, kT6)
print(f"  +1 state (level {plus_level:.1f} eV) / middle state at mu*, "
      f"600 K: {plus*f600[0]/f600[1]:.1e}")
print(f"  carrier degeneracy correction, ordinary layer: "
      f"{device[1]/band_density(300)/2**1.5:.1e}")
print(f"  capture cross section {cross_section:.0e} cm^2; emission time "
      f"300 K {emission_time(300):.2e} s, 200 K {emission_time(200):.2e} s")
print(f"  emission takes one hour at {freeze_T:.0f} K")
print("verified")
```

Printed output:

```
U = -0.20 eV, pair level mu* = -0.60 eV from Ec
levels: 0/1 at -0.50 eV, 1/2 at -0.70 eV from Ec
T = 200 K: kT = 0.01723 eV, |U|/2kT = 5.802
  max middle fraction = 0.00301, exp(-|U|/2kT) = 0.00302
  same with U = +0.20 eV: 0.99699
T = 300 K: kT = 0.02585 eV, |U|/2kT = 3.868
  max middle fraction = 0.02047, exp(-|U|/2kT) = 0.02090
  same with U = +0.20 eV: 0.97953
T = 600 K: kT = 0.05170 eV, |U|/2kT = 1.934
  max middle fraction = 0.12630, exp(-|U|/2kT) = 0.14456
  same with U = +0.20 eV: 0.87370
max fraction at U = 0: 0.500
peak width at half maximum, 300 K: 0.0687 eV; U = +0.20 eV: 0.2380 eV
strongly negative-U width / kT: 2.634
threshold U for leading middle state, 300 K: -0.0358 eV
activation energy of maximum, 300 K: 0.0980 eV
mode model: quantum 0.050 eV, R = 0.175 eV, U0 = 0.150 eV, U = -0.200 eV
4H-SiC masses [0.33 0.58 0.31] m_e, valleys 3, mean mass 0.390 m_e
Nc: 300 K 1.834e+19, 600 K 5.187e+19 cm^-3
compensated layer: donors = defects = 1.0e+15 cm^-3
  300 K: mu = -0.6000 eV, n = 1.527e+09 cm^-3
    f0, f1, f2 = 0.48977, 0.02047, 0.48976; mean number 1.0000
  600 K: mu = -0.6198 eV, n = 3.225e+14 cm^-3
    f0, f1, f2 = 0.60198, 0.11858, 0.27944; mean number 0.6775
donors = half the defects, 300 K: f1 = 0.01767
ordinary layer: donors 1.0e+15, defects 1.0e+13 cm^-3
  300 K: mu = -0.2544 eV, f1 = 6.55e-08, f2 = 1.000000
  donor level -0.10 eV, neutral donors 5.06e-03
Neglected effects (300 K unless stated):
  U = -0.15 eV: 0.05210; U = -0.25 eV: 0.00788
  degeneracies 1,6,1: 0.05899; 3,2,3: 0.00692
  entropy S0+S2-2S1 = +1 k: 0.01252; -1 k: 0.03331
  Coulomb energy of charges 2e and e at 100 nm, permittivity 9.7: 2.97 meV
  +1 state (level -1.5 eV) / middle state at mu*, 600 K: 1.9e-07
  carrier degeneracy correction, ordinary layer: 1.9e-05
  capture cross section 1e-15 cm^2; emission time 300 K 8.38e-01 s, 200 K 1.43e+06 s
  emission takes one hour at 233 K
verified
```
